# Fang-Howard Electron-Electron Form Factor and Its Leading Finite-Thickness Correction: verification in Python

```python
"""Fang-Howard electron-electron form factor in a uniform dielectric.

Density n(z) = b^3 z^2 exp(-b z)/2 for z > 0, and x = q/b.
Result under test:
  F(q) = double integral of n(z) n(z') exp(-q|z-z'|)
       = (8 + 9x + 3x^2) / (8 (1+x)^3) = 1 - 15x/8 + 3x^2 - ...
so the leading fractional reduction of the interaction is 15 q/(8 b).
q: in-plane wavevector; b: variational decay parameter.
Working units: nm and eV; sheet densities in nm^-2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad, trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, ai_zeros, expit


def form_factor(x):
    return (8 + 9*x + 3*x**2) / (8*(1 + x)**3)


def reduction(x):
    return x*(15 + 21*x + 8*x**2) / (8*(1 + x)**3)


# ---------- symbolic derivation from the density ----------
zs, us, xs = sp.symbols("z u x", positive=True)
product = sp.expand(zs**2*(zs + us)**2/4)*sp.exp(-2*zs)
pair = 2*sp.exp(-us)*sp.integrate(sp.expand(product), (zs, 0, sp.oo))
assert sp.simplify(pair - sp.exp(-us)*(3 + 3*us + us**2)/8) == 0
moments = [sp.integrate(sp.expand(us**k*pair), (us, 0, sp.oo))
           for k in range(3)]
assert [sp.simplify(m) for m in moments] == [1, sp.Rational(15, 8), 6]

# ---------- direct double quadrature of the definition ----------


def unit_density(z):
    return 0.5*z*z*np.exp(-z)


def form_factor_quadrature(x):
    def integrand(zp, z):
        return unit_density(z)*unit_density(zp)*np.exp(-x*abs(z - zp))
    top = 50.0
    below = dblquad(integrand, 0, top, 0, lambda z: z,
                    epsabs=1e-10, epsrel=1e-10)[0]
    above = dblquad(integrand, 0, top, lambda z: z, top,
                    epsabs=1e-10, epsrel=1e-10)[0]
    return below + above


quadrature_error = 0.0
for x in (0.05, 0.4, 1.0, 5.0):
    value = form_factor_quadrature(x)
    quadrature_error = max(quadrature_error, abs(value - form_factor(x)))
    assert -1e-8 <= value - (1 - 15*x/8) <= 3*x*x + 1e-8
    assert abs(1 - value - reduction(x)) < 1e-7
assert quadrature_error < 1e-7
slopes = [(1 - form_factor_quadrature(x))/x for x in (0.002, 0.004)]
slope_limit = 2*slopes[0] - slopes[1]
assert abs(slope_limit - 15/8) < 1e-4   # remaining error is of order x^2

# contact density controls large q
contact = 2*quad(lambda z: unit_density(z)**2, 0, 50)[0]
assert abs(contact - 3/8) < 1e-8
assert abs(1e4*form_factor(1e4) - contact) < 1e-3

# inverse transform of exp(-q d)/q restores the Coulomb law
for r, d in ((0.7, 1.0), (2.0, 0.8)):
    back = quad(lambda q: j0(q*r)*np.exp(-q*d), 0, 50, limit=300)[0]
    assert abs(back - 1/np.hypot(r, d)) < 1e-7

# ---------- silicon channel, rough typical parameters ----------
kinetic0 = const.hbar**2/(2*const.m_e*const.e)*1e18       # eV nm^2
charge0 = const.e/const.epsilon_0*1e9                     # eV nm
eps_si, eps_sio2, eps_hfo2 = 11.7, 3.9, 20.0
t_sio2, t_hfo2 = 0.8, 2.0                                 # nm
m_heavy, m_light, m_oxide = 0.92, 0.19, 0.5               # electron masses
barrier = 3.1                                             # eV
temperature = 300.0                                       # K
thermal = const.k*temperature/const.e                     # eV
n_inv, n_dep = 0.05, 0.01                                 # nm^-2
coupling = charge0/eps_si
kin_z = kinetic0/m_heavy
b = (6*coupling*(n_dep + 11*n_inv/32)/kin_z)**(1/3)
separation = 15/(8*b)

h = 0.025
z = np.arange(0, 40 + h/2, h)


def fang_howard(depth, decay):
    return 0.5*decay**3*depth**2*np.exp(-decay*depth)


def hartree_part(density, depth):
    filled = cumulative_trapezoid(density, depth, initial=0)
    return coupling*n_inv*cumulative_trapezoid(1 - filled, depth, initial=0)


def mean_separation(density, depth):
    filled = cumulative_trapezoid(density, depth, initial=0)
    return 2*trapezoid(filled*(1 - filled), depth)


assert abs(mean_separation(fang_howard(z, b), z)/separation - 1) < 1e-3

# numerical minimum of the total energy per electron
fine = np.linspace(0, 25, 10001)


def trial_energy(decay):
    density = fang_howard(fine, decay)
    wave = np.sqrt(decay**3/2)*fine*np.exp(-decay*fine/2)
    slope = np.gradient(wave, fine, edge_order=2)
    potential = coupling*n_dep*fine + 0.5*hartree_part(density, fine)
    return kin_z*trapezoid(slope**2, fine) + trapezoid(density*potential, fine)


best = minimize_scalar(trial_energy, bounds=(0.8, 4), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x/b - 1) < 1e-3
energy_fh = 0.75*kin_z*b**2
assert abs(best.fun/energy_fh - 1) < 1e-3


def subbands(potential, mass, count):
    kin = kinetic0/mass
    energy, vectors = eigh_tridiagonal(
        2*kin/h**2 + potential[1:-1], np.full(len(z) - 3, -kin/h**2),
        select="i", select_range=(0, count - 1))
    densities = np.zeros((count, len(z)))
    densities[:, 1:-1] = vectors.T**2/h
    return energy, densities


# the solver must give the Airy level of a linear potential
field_test = 0.04
airy_level = -ai_zeros(1)[0][0]*(kin_z*field_test**2)**(1/3)
assert abs(subbands(field_test*z, m_heavy, 1)[0][0]/airy_level - 1) < 1e-3

levels = 10
dos_heavy = 2*m_light/(2*np.pi*kinetic0)
dos_light = 4*np.sqrt(m_light*m_heavy)/(2*np.pi*kinetic0)
dos = np.r_[np.full(levels, dos_heavy), np.full(levels, dos_light)]


def populations(mu, energy):
    return dos*thermal*np.logaddexp(0, (mu - energy)/thermal)


def self_consistent(all_subbands):
    density = fang_howard(z, b)
    for _ in range(250):
        potential = coupling*n_dep*z + hartree_part(density, z)
        if all_subbands:
            e1, d1 = subbands(potential, m_heavy, levels)
            e2, d2 = subbands(potential, m_light, levels)
            energy = np.r_[e1, e2]
            mu = brentq(lambda m: populations(m, energy).sum() - n_inv, -1, 2)
            share = populations(mu, energy)/n_inv
            new = share @ np.vstack((d1, d2))
        else:
            energy, d1 = subbands(potential, m_heavy, 1)
            mu, share, new = None, np.ones(1), d1[0]
        change = np.max(abs(new - density))
        if change < 1e-7:
            return density, potential, energy, share, mu
        density = density + 0.3*(new - density)
    raise AssertionError("self-consistent loop did not converge")


dens_one, pot_one, en_one, _, _ = self_consistent(False)
energy_one = en_one[0] - 0.5*trapezoid(dens_one*hartree_part(dens_one, z), z)
assert energy_one < energy_fh           # variational upper bound
sep_one = mean_separation(dens_one, z)
dens_all, _, en_all, share, mu = self_consistent(True)
sep_all = mean_separation(dens_all, z)
assert max(share[levels - 1], share[-1]) < 1e-3


def grid_form_factor(density, q):
    """Average exp(-q|z-z'|) over a gridded density."""
    weights = density*h
    return weights @ np.exp(-q*abs(z[:, None] - z[None, :])) @ weights


# penetration into the oxide, in the one-subband Hartree potential
left_points = int(round(t_sio2/h))
z_ox = np.r_[-h*np.arange(left_points, 0, -1), z]
pot_ox = np.r_[np.full(left_points, barrier), pot_one]
pot_ox[left_points] += barrier/2
middle = 0.5*(z_ox[1:] + z_ox[:-1])
kin_half = np.where(middle > 0, kin_z, kinetic0/m_oxide)
_, vec = eigh_tridiagonal((kin_half[1:] + kin_half[:-1])/h**2 + pot_ox[1:-1],
                          -kin_half[1:-1]/h**2,
                          select="i", select_range=(0, 0))
dens_ox = np.r_[0, vec[:, 0]**2/h, 0]
oxide_share = trapezoid(dens_ox[:left_points + 1], z_ox[:left_points + 1])
sep_ox = mean_separation(dens_ox, z_ox)

# ---------- polarization of the gate stack ----------


def reflection(q):
    upper = eps_hfo2/np.tanh(q*t_hfo2)
    t = np.tanh(q*t_sio2)
    surface = eps_sio2*(upper + eps_sio2*t)/(eps_sio2 + upper*t)
    return (eps_si - surface)/(eps_si + surface)


def poisson_average(q, layered):
    """Grid solution of the q-resolved Poisson equation, times 2 eps q."""
    step = 0.02
    left = -(t_sio2 + t_hfo2) if layered else -120.0
    count = int(round((120 - left)/step))
    grid = left + step*np.arange(count + 1)
    mid = grid[:-1] + step/2
    eps = np.full(count, eps_si)
    if layered:
        eps[mid < 0] = eps_sio2
        eps[mid < -t_sio2] = eps_hfo2
    source = np.where(grid > 0, fang_howard(np.maximum(grid, 0), b), 0)
    bands = np.zeros((3, count - 1))
    bands[1] = (eps[1:] + eps[:-1])*(1/step**2 + q*q/2)
    bands[0, 1:] = -eps[1:-1]/step**2
    bands[2, :-1] = -eps[1:-1]/step**2
    phi = solve_banded((1, 1), bands, source[1:-1])
    return 2*eps_si*q*step*np.sum(phi*source[1:-1])


def image_term(q):
    return reflection(q)*(b/(b + q))**6


for q in (0.1, 0.4):
    assert abs(poisson_average(q, False) - form_factor(q/b)) < 1e-3
    assert abs(poisson_average(q, True)
               - form_factor(q/b) - image_term(q)) < 1e-3

# ---------- screening, equal form factor for all subbands ----------
compress = np.sum(dos*expit((mu - en_all)/thermal))
dm = 1e-5
difference = (populations(mu + dm, en_all).sum()
              - populations(mu - dm, en_all).sum())/(2*dm)
assert abs(difference/compress - 1) < 1e-5
q_screen = coupling*compress/2
q_main = 0.1
f_main = form_factor(q_main/b)
screened_ratio = f_main*(1 + q_screen/q_main)/(1 + q_screen*f_main/q_main)

k_fermi = np.sqrt(np.pi*n_inv)          # two spins, two valleys, 0 K
fermi_energy = kinetic0*k_fermi**2/m_light
x_ten = brentq(lambda x: 15*x/8/reduction(x) - 1.1, 1e-4, 1)

# ---------- report ----------
print(f"Largest quadrature error in F: {quadrature_error:.1e}")
print(f"Slope of 1-F at small q/b, from quadrature: {slope_limit:.5f}")
print(f"Inversion density: {n_inv*1e14:.2e} cm^-2")
print(f"Depletion density: {n_dep*1e14:.2e} cm^-2")
print(f"Relative permittivity Si, SiO2, HfO2: "
      f"{eps_si}, {eps_sio2}, {eps_hfo2}")
print(f"Thickness SiO2, HfO2: {t_sio2}, {t_hfo2} nm")
print(f"Masses heavy, light, oxide: {m_heavy}, {m_light}, {m_oxide} m_e")
print(f"Oxide barrier: {barrier} eV; temperature: {temperature:.0f} K")
print(f"hbar^2/(2 m_z): {kin_z:.5f} eV nm^2")
print(f"e^2/eps in silicon: {coupling:.4f} eV nm")
print(f"N_dep + 11 N_s/32: {(n_dep + 11*n_inv/32)*1e14:.4e} cm^-2")
print(f"b from formula: {b:.4f} nm^-1; from minimization: {best.x:.4f} nm^-1")
print(f"Mean depth 3/b: {3/b:.3f} nm")
print(f"Mean separation 15/(8b): {separation:.4f} nm")
print(f"2 k_F at 0 K, two valleys: {2*k_fermi:.4f} nm^-1")
print(f"Fermi energy at 0 K: {fermi_energy*1e3:.1f} meV; "
      f"kT: {thermal*1e3:.1f} meV")
for q in (0.05, 0.1, 0.2, 0.4, 2*k_fermi):
    x = q/b
    print(f"q={q:.4f} nm^-1: q/b={x:.4f}, F={form_factor(x):.4f}, "
          f"1-F={reduction(x):.4f}, linear={15*x/8:.4f}")
print(f"Linear reduction 10% too large at q/b={x_ten:.4f}, "
      f"q={x_ten*b:.4f} nm^-1")
for q in (0.1, 0.4):
    print(f"Stack at q={q} nm^-1: R={reflection(q):.4f}, "
          f"image term={image_term(q):.4f}, "
          f"total={form_factor(q/b) + image_term(q):.4f}")
print(f"Energy per electron, Fang-Howard: {energy_fh*1e3:.2f} meV")
print(f"Energy per electron, one-subband Hartree: {energy_one*1e3:.2f} meV")
print(f"Mean separation, one-subband Hartree: {sep_one:.4f} nm")
print(f"1-F at q=0.1 nm^-1, one-subband Hartree: "
      f"{1 - grid_form_factor(dens_one, q_main):.4f}")
print(f"Share in lowest subband at 300 K: {100*share[0]:.1f} %")
print(f"Share in four light-m_z valleys: {100*share[levels:].sum():.1f} %")
print(f"Mean separation, all subbands at 300 K: {sep_all:.4f} nm")
print(f"1-F at q=0.1 nm^-1, all-subband density: "
      f"{1 - grid_form_factor(dens_all, q_main):.4f}")
print(f"Probability in oxide: {100*oxide_share:.3f} %")
print(f"Mean separation with oxide penetration: {sep_ox:.4f} nm")
print(f"Screening wavevector at 300 K: {q_screen:.3f} nm^-1")
print(f"Screening divisor 1+q_s F/q at q=0.1 nm^-1: "
      f"{1 + q_screen*f_main/q_main:.2f}")
print(f"Screened interaction, thick/thin layer ratio at q=0.1 nm^-1: "
      f"{screened_ratio:.4f}")
for name, eps in (("SiO2", eps_sio2), ("HfO2", eps_hfo2)):
    print(f"Field in {name}: {charge0/eps*(n_inv + n_dep)*10:.2f} MV/cm")
print("checks complete")
```

Output:

```
Largest quadrature error in F: 2.2e-16
Slope of 1-F at small q/b, from quadrature: 1.87497
Inversion density: 5.00e+12 cm^-2
Depletion density: 1.00e+12 cm^-2
Relative permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
Thickness SiO2, HfO2: 0.8, 2.0 nm
Masses heavy, light, oxide: 0.92, 0.19, 0.5 m_e
Oxide barrier: 3.1 eV; temperature: 300 K
hbar^2/(2 m_z): 0.04141 eV nm^2
e^2/eps in silicon: 1.5466 eV nm
N_dep + 11 N_s/32: 2.7188e+12 cm^-2
b from formula: 1.8264 nm^-1; from minimization: 1.8263 nm^-1
Mean depth 3/b: 1.643 nm
Mean separation 15/(8b): 1.0266 nm
2 k_F at 0 K, two valleys: 0.7927 nm^-1
Fermi energy at 0 K: 31.5 meV; kT: 25.9 meV
q=0.0500 nm^-1: q/b=0.0274, F=0.9508, 1-F=0.0492, linear=0.0513
q=0.1000 nm^-1: q/b=0.0548, F=0.9057, 1-F=0.0943, linear=0.1027
q=0.2000 nm^-1: q/b=0.1095, F=0.8257, 1-F=0.1743, linear=0.2053
q=0.4000 nm^-1: q/b=0.2190, F=0.6980, 1-F=0.3020, linear=0.4107
q=0.7927 nm^-1: q/b=0.4340, F=0.5286, 1-F=0.4714, linear=0.8138
Linear reduction 10% too large at q/b=0.0620, q=0.1132 nm^-1
Stack at q=0.1 nm^-1: R=-0.4773, image term=-0.3466, total=0.5591
Stack at q=0.4 nm^-1: R=0.1175, image term=0.0358, total=0.7338
Energy per electron, Fang-Howard: 103.60 meV
Energy per electron, one-subband Hartree: 100.94 meV
Mean separation, one-subband Hartree: 0.8368 nm
1-F at q=0.1 nm^-1, one-subband Hartree: 0.0782
Share in lowest subband at 300 K: 62.1 %
Share in four light-m_z valleys: 30.3 %
Mean separation, all subbands at 300 K: 1.4879 nm
1-F at q=0.1 nm^-1, all-subband density: 0.1298
Probability in oxide: 0.083 %
Mean separation with oxide penetration: 0.8135 nm
Screening wavevector at 300 K: 1.199 nm^-1
Screening divisor 1+q_s F/q at q=0.1 nm^-1: 11.86
Screened interaction, thick/thin layer ratio at q=0.1 nm^-1: 0.9920
Field in SiO2: 2.78 MV/cm
Field in HfO2: 0.54 MV/cm
checks complete
```
